# Donors and Acceptors Scatter Electrons Unequally Beyond the First Born Approximation: test program

```python
# RESULT UNDER TEST: screened positive and negative impurities have equal first
# Born cross-sections, but generally unequal exact (partial-wave) ones.
# Effective atomic units: hbar = effective mass = 1, length a* = eps*a0/m.
# Potential energy V(r) = g exp(-r/L)/r for an electron; g = -1 is a positive
# centre (donor, attractive), g = +1 a negative centre (acceptor, repulsive).
# k = wavenumber, kappa = 1/L, delta_l = phase shift, E = k^2/2.
# sigma_tr = integral of (1-cos(theta)) times the differential cross-section.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn, gamma
from numpy.polynomial.legendre import legval, leggauss


def phase_shifts(g, k, length, l_max, step=0.02):
    """Numerov ratio recursion; returns delta[l, case], modulo pi."""
    g, k = np.broadcast_arrays(np.atleast_1d(g).astype(float),
                               np.atleast_1d(k).astype(float))
    l = np.arange(l_max + 1)[:, None]
    centrifugal = (l * (l + 1)).astype(float)
    last = int(22 * length / step)

    def weight(n):
        r = n * step
        row = 2 * g * np.exp(-r / length) / r - k**2
        return 1 - step**2 / 12 * (centrifugal / r**2 + row)

    # regular power series at the first two grid points
    a1 = g / (l + 1)
    a2 = (2 * g * a1 - 2 * g / length - k**2) / (4 * l + 6)
    series = [1 + a1 * r + a2 * r**2 for r in (step, 2 * step)]
    ratio = 2.0**(l + 1) * series[1] / series[0] * weight(2) / weight(1)
    for n in range(2, last):
        ratio = 12 / weight(n) - 10 - 1 / ratio
    ratio = ratio * weight(last - 1) / weight(last)
    r0, r1 = (last - 1) * step, last * step
    top = r1 * spherical_jn(l, k * r1) - ratio * r0 * spherical_jn(l, k * r0)
    low = r1 * spherical_yn(l, k * r1) - ratio * r0 * spherical_yn(l, k * r0)
    return np.arctan(top / low)


def sigma_transport(delta, k):
    l = np.arange(delta.shape[0] - 1)[:, None]
    return 4 * np.pi / k**2 * np.sum(
        (l + 1) * np.sin(delta[:-1] - delta[1:])**2, axis=0)


def sigma_born(g, k, length):
    b = 4 * k**2 * length**2
    return 2 * np.pi * g**2 / k**4 * (np.log1p(b) - b / (1 + b))


def amplitude(delta, k, cosine):
    l = np.arange(len(delta))
    return legval(cosine, (2 * l + 1) * (np.exp(2j * delta) - 1) / (2j * k))


def absolute_phase(g, k, length, l):
    """Integrate the phase equation outward; no reduction modulo pi."""
    def slope(r, d):
        x = k * r
        wave = x * (np.cos(d[0]) * spherical_jn(l, x)
                    - np.sin(d[0]) * spherical_yn(l, x))
        return [-2 * g * np.exp(-r / length) / (r * k) * wave**2]
    start = 1e-5 if l == 0 else 1e-2
    sol = solve_ivp(slope, (start, 22 * length), [0.0], method="DOP853",
                    rtol=1e-9, atol=1e-11)
    assert sol.success
    return sol.y[0, -1]


def bound_energies(length, l, step=0.02):
    r = step * np.arange(1, int(22 * length / step))
    diagonal = 1/step**2 + l*(l + 1)/(2*r**2) - np.exp(-r/length)/r
    return eigh_tridiagonal(diagonal, np.full(len(r)-1, -0.5/step**2),
                            eigvals_only=True, select="v",
                            select_range=(-1.0, 0.0))


# ---------- material inputs: rough typical GaN values ----------
mass_ratio, eps_static, eps_high = 0.20, 8.9, 5.35
gap_eV, phonon_eV = 3.4, 0.092
temperature = 300.0
n_e, n_donor, n_acceptor = 1.0e23, 1.5e23, 0.5e23       # m^-3
n_total = n_donor + n_acceptor
q_e, k_B, hbar = const.e, const.k, const.hbar
bohr = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy"][0]


def scales(temp, mass):
    a = eps_static * bohr / mass
    energy = mass * hartree / eps_static**2
    debye = np.sqrt(eps_static * const.epsilon_0 * k_B * temp / (q_e**2*n_e))
    return a, energy, debye


def mobility_set(temp, mass):
    a, energy, debye = scales(temp, mass)
    length = debye / a
    dy = 0.05
    y = np.arange(1, 93) * dy                         # y^2 = E/kT
    k = y * np.sqrt(2 * k_B * temp / energy)
    count = len(k)
    both = sigma_transport(phase_shifts(
        np.repeat([-1.0, 1.0], count), np.tile(k, 2), length, 100),
        np.tile(k, 2))
    att, rep = both[:count], both[count:]
    born = sigma_born(1.0, k, length)
    speed = hbar * k / (mass * const.m_e * a)

    def mobility(density_sigma, stride=1):
        tau = 1 / (speed * density_sigma * a**2)
        integrand = 2 * y**4 * np.exp(-y**2) * tau
        average = np.sum(integrand[stride-1::stride])*dy*stride/gamma(2.5)
        return q_e * average / (mass * const.m_e) * 1e4
    mixed = n_donor * att + n_acceptor * rep
    values = dict(mix=mobility(mixed), att=mobility(n_total * att),
                  rep=mobility(n_total * rep), born=mobility(n_total * born))
    # halving the number of energy points must not matter
    assert abs(mobility(mixed, 2) / values["mix"] - 1) < 0.005
    return values, k, att, rep


a_star, e_star, debye = scales(temperature, mass_ratio)
L = debye / a_star
kT = k_B * temperature
meV = q_e * 1e-3

# ---------- phases from two different equations ----------
k50 = np.sqrt(2 * 50 * meV / e_star)
numerov = phase_shifts([-1.0, 1.0], k50, L, 100)
absolute = np.array([[absolute_phase(g, k50, L, l) for g in (-1.0, 1.0)]
                     for l in range(4)])
assert np.max(np.abs(np.sin(absolute - numerov[:4]))) < 2e-5

# absolute low-energy phase counts s-wave bound states
s_levels, p_levels = bound_energies(L, 0), bound_energies(L, 1)
low_phase = absolute_phase(-1.0, 0.01, L, 0)
assert round(low_phase / np.pi) == len(s_levels)

# ---------- partial-wave transport sum against angular quadrature ----------
nodes, weights = leggauss(240)
summed = sigma_transport(numerov, k50)
for case in range(2):
    f = amplitude(numerov[:, case], k50, nodes)
    direct = 2 * np.pi * np.sum(weights * (1 - nodes) * np.abs(f)**2)
    assert abs(direct / summed[case] - 1) < 1e-5

# ---------- weak coupling: first Born phases and cross-section ----------
weak = 0.01
delta_weak = phase_shifts([-weak, weak], 1.0, 2.0, 60)
z = 1 + 0.25 / 2
Q0 = 0.5 * np.log((z + 1) / (z - 1))
odd_phase = (delta_weak[:2, 0] - delta_weak[:2, 1]) / (2 * weak)
assert np.allclose(odd_phase, [Q0, z * Q0 - 1], rtol=2e-3)
weak_sigma = sigma_transport(delta_weak, 1.0)
assert abs(np.mean(weak_sigma) / sigma_born(weak, 1.0, 2.0) - 1) < 3e-3

# ---------- leading sign difference against the second Born integral ----------
g2, k2, kap2 = 0.02, 1.0, 0.5
delta2 = phase_shifts([-g2, g2], k2, 1 / kap2, 60)
second_born_errors = []
for angle in (np.pi / 3, 2 * np.pi / 3, np.pi):
    transfer = 2 * k2 * np.sin(angle / 2)

    def real_part(t):
        W = np.sqrt(kap2**2 + t * (1 - t) * transfer**2)
        return (1 / (W * (kap2**2 - 2j * k2 * W))).real
    re_f2 = 2 * g2**2 * quad(real_part, 0, 1)[0]
    predicted = 4 * 2 * g2 / (transfer**2 + kap2**2) * re_f2
    found = [abs(amplitude(delta2[:, i], k2, np.cos(angle)))**2
             for i in range(2)]
    second_born_errors.append((found[0] - found[1]) / predicted - 1)
assert np.max(np.abs(second_born_errors)) < 0.01

# ---------- weak screening: approach to the sign-blind Coulomb law ----------
long_L, E_long = 20.0, 0.5
delta_long = phase_shifts([-1.0, 1.0], 1.0, long_L, 300)
back = np.array([abs(amplitude(delta_long[:, i], 1.0, -1.0))**2
                 for i in range(2)])
back_law = 1 / (16 * E_long * (E_long + np.array([-1, 1]) / long_L))
assert np.max(np.abs(back / back_law - 1)) < 0.04
assert abs(back[0] / back[1] - back_law[0] / back_law[1]) < 0.02

# ---------- reversal: an attractive centre can scatter less ----------
scan = np.arange(2.0, 3.201, 0.05)
scan_ratio = []
for trial in scan:
    s = sigma_transport(phase_shifts([-1.0, 1.0], 0.05, trial, 4), 0.05)
    scan_ratio.append(s[0] / s[1])
best = int(np.argmin(scan_ratio))
assert scan_ratio[best] < 0.3

# ---------- worked example ----------
mu, k_grid, att_grid, rep_grid = mobility_set(temperature, mass_ratio)
mu_hot, _, _, _ = mobility_set(450.0, mass_ratio)
mu_heavy, _, _, _ = mobility_set(temperature, 1.1 * mass_ratio)
grid_ratio = att_grid / rep_grid
near_one = np.argmin(abs(k_grid - 1.0))
assert abs(grid_ratio[-1] - 1) < abs(grid_ratio[near_one] - 1)
energies = np.array([10., 25., 50., 100., 200.])
k_table = np.sqrt(2 * energies * meV / e_star)
table = sigma_transport(phase_shifts(np.repeat([-1., 1.], 5),
                        np.tile(k_table, 2), L, 100), np.tile(k_table, 2))
table = table.reshape(2, 5) * a_star**2 * 1e18
table_born = sigma_born(1.0, k_table, L) * a_star**2 * 1e18

# ---------- sizes of neglected effects ----------
N_c = 2 * (mass_ratio * const.m_e * kT / (2 * np.pi * hbar**2))**1.5
binding = -s_levels[0] * e_star
neutral_ratio = 2 * n_e / N_c * np.exp(binding / kT)


def fermi_density(eta):
    # substitution x = u^2 removes the square-root endpoint
    return N_c * 4 / np.sqrt(np.pi) * quad(
        lambda u: u**2 / (1 + np.exp(u**2 - eta)), 0, 7)[0]


eta = brentq(lambda e: fermi_density(e) / n_e - 1, -10, 2)
d_eta = 1e-3
compress = (fermi_density(eta+d_eta) - fermi_density(eta-d_eta)) / (2*d_eta)
length_change = np.sqrt(n_e / compress) - 1
assert 0 < length_change < 0.03
r_strong = brentq(lambda r: np.exp(-r/L)/r - kT/e_star, 1e-3, 20)
inner_charge = quad(lambda r: r*np.exp(-r/L)/L**2, 0, r_strong)[0]
v_square = quad(lambda r: 4*np.pi*np.exp(-2*r/L), 0, 30*L)[0]
v_rms = e_star * np.sqrt(n_total * a_star**3 * v_square)
sphere_count = n_total * 4 * np.pi / 3 * debye**3
nonparabolic = 2 * (1-mass_ratio)**2 / gap_eV * 3 * kT / q_e

# polar-optical absorption, tested by integrating over final directions
alpha = (1/eps_high - 1/eps_static) * np.sqrt(
    mass_ratio * hartree / (2 * phonon_eV * q_e))
occupation = 1 / np.expm1(phonon_eV * q_e / kT)
p = np.sqrt(1.5 * kT / (phonon_eV * q_e))
p_final = np.sqrt(1 + p**2)
angular = quad(lambda c: 1/(p**2 + p_final**2 - 2*p*p_final*c), -1, 1)[0]
assert abs(p_final / 2 * angular / (np.arcsinh(p) / p) - 1) < 1e-8
phonon_rate = (2 * alpha * occupation * phonon_eV * q_e / hbar
               * np.arcsinh(p) / p)
mu_phonon = q_e / (mass_ratio * const.m_e * phonon_rate) * 1e4
thermal_speed = np.sqrt(3 * kT / (mass_ratio * const.m_e))
field_limit = 0.1 * thermal_speed / (mu["mix"] * 1e-4) * 1e-5

# ---------- printed record ----------
print(f"GaN inputs: mass {mass_ratio:.2f} m_e, static permittivity "
      f"{eps_static:.1f}, T {temperature:.0f} K")
print(f"densities: electrons {n_e/1e6:.2e}, donors {n_donor/1e6:.2e}, "
      f"acceptors {n_acceptor/1e6:.2e} cm^-3")
print(f"effective Bohr radius: {a_star*1e9:.3f} nm")
print(f"effective Hartree: {e_star/meV:.2f} meV; kT: {kT/meV:.2f} meV")
print(f"Debye length: {debye*1e9:.2f} nm = {L:.3f} a*")
print(f"k at 50 meV: {k50:.4f} /a*; 1/(k a*): {1/k50:.4f}")
for l in range(4):
    print(f"50 meV, l={l}: phase attractive {absolute[l,0]:.4f}, "
          f"repulsive {absolute[l,1]:.4f} rad")
z50 = 1 + 1 / (2 * k50**2 * L**2)
print(f"50 meV, l=0: Born phase magnitude "
      f"{0.5*np.log((z50+1)/(z50-1))/k50:.4f} rad")
print(f"bound levels in screened donor: s {len(s_levels)}, p {len(p_levels)}")
print(f"attractive l=0 phase at k=0.01/a*: {low_phase/np.pi:.4f} pi")
print("transport cross-sections in nm^2:")
for i, value in enumerate(energies):
    print(f"E {value:.0f} meV: attractive {table[0,i]:.2f}, repulsive "
          f"{table[1,i]:.2f}, Born {table_born[i]:.2f}, "
          f"att/rep {table[0,i]/table[1,i]:.3f}")
i_min = int(np.argmin(grid_ratio))
i_max = int(np.argmax(grid_ratio))
for name, i in (("smallest", i_min), ("largest", i_max)):
    print(f"{name} att/rep on energy grid: {grid_ratio[i]:.3f} at "
          f"{k_grid[i]**2/2*e_star/meV:.2f} meV")
print(f"energy grid: {k_grid[0]**2/2*e_star/meV:.3f} to "
      f"{k_grid[-1]**2/2*e_star/meV:.1f} meV")
print(f"second Born test: g {g2:.2f}, k {k2:.1f}, kappa {kap2:.1f}; "
      f"largest error {100*np.max(np.abs(second_born_errors)):.3f} %")
print(f"backscatter att/rep, L={long_L:.0f} a*, k=1/a*: computed "
      f"{back[0]/back[1]:.4f}, law {back_law[0]/back_law[1]:.4f}")
print(f"reversal at k=0.05/a*: L {scan[best]:.2f} a*, "
      f"att/rep {scan_ratio[best]:.5f}")
print("impurity-limited mobility, 300 K, in cm^2/Vs:")
print(f"real mixture {mu['mix']:.0f}; Born {mu['born']:.0f}")
print(f"all attractive {mu['att']:.0f}; all repulsive {mu['rep']:.0f}")
print(f"mobility ratio repulsive/attractive: {mu['rep']/mu['att']:.3f}")
print(f"Born/real mixture mobility ratio: {mu['born']/mu['mix']:.3f}")
print(f"450 K: mixture {mu_hot['mix']:.0f}, Born {mu_hot['born']:.0f} cm^2/Vs;"
      f" rep/att {mu_hot['rep']/mu_hot['att']:.3f}")
print(f"mass +10 %: mixture mobility change "
      f"{100*(mu_heavy['mix']/mu['mix']-1):.1f} %; "
      f"rep/att {mu_heavy['rep']/mu_heavy['att']:.3f}")
print(f"screened donor binding energy: {binding/meV:.2f} meV")
print(f"neutral per ionized donor (ground level): {neutral_ratio:.3f}")
print(f"degeneracy: screening length change {100*length_change:.2f} %")
print(f"|V| exceeds kT inside {r_strong*a_star*1e9:.2f} nm, holding "
      f"{100*inner_charge:.1f} % of linear screening charge")
print(f"impurities per Debye sphere: {sphere_count:.2f}; "
      f"rms potential {v_rms/meV:.1f} meV")
print(f"nonparabolic mass change at 3kT: {100*nonparabolic:.1f} % "
      f"(gap {gap_eV:.1f} eV)")
print(f"polar phonon: energy {phonon_eV*1e3:.0f} meV, high-frequency "
      f"permittivity {eps_high:.2f}, coupling {alpha:.3f}")
print(f"phonon absorption at 1.5kT: {phonon_rate:.2e} /s, "
      f"mobility scale {mu_phonon:.0f} cm^2/Vs")
print(f"field for drift = 10 % of thermal speed: {field_limit:.2f} kV/cm")
print("no test failed")
```

Printed output:

```
GaN inputs: mass 0.20 m_e, static permittivity 8.9, T 300 K
densities: electrons 1.00e+17, donors 1.50e+17, acceptors 5.00e+16 cm^-3
effective Bohr radius: 2.355 nm
effective Hartree: 68.71 meV; kT: 25.85 meV
Debye length: 11.28 nm = 4.789 a*
k at 50 meV: 1.2064 /a*; 1/(k a*): 0.8289
50 meV, l=0: phase attractive 2.0616, repulsive -1.7383 rad
50 meV, l=1: phase attractive 1.3189, repulsive -1.1240 rad
50 meV, l=2: phase attractive 0.9202, repulsive -0.8025 rad
50 meV, l=3: phase attractive 0.6730, repulsive -0.5998 rad
50 meV, l=0: Born phase magnitude 2.0314 rad
bound levels in screened donor: s 2, p 1
attractive l=0 phase at k=0.01/a*: 1.9641 pi
transport cross-sections in nm^2:
E 10 meV: attractive 711.25, repulsive 305.72, Born 969.38, att/rep 2.327
E 25 meV: attractive 183.70, repulsive 108.39, Born 212.54, att/rep 1.695
E 50 meV: attractive 59.96, repulsive 42.79, Born 64.29, att/rep 1.401
E 100 meV: attractive 18.37, repulsive 15.05, Born 18.89, att/rep 1.221
E 200 meV: attractive 5.38, repulsive 4.82, Born 5.43, att/rep 1.118
smallest att/rep on energy grid: 1.045 at 547.03 meV
largest att/rep on energy grid: 3.406 at 2.33 meV
energy grid: 0.065 to 547.0 meV
second Born test: g 0.02, k 1.0, kappa 0.5; largest error 0.046 %
backscatter att/rep, L=20 a*, k=1/a*: computed 1.2186, law 1.2222
reversal at k=0.05/a*: L 2.25 a*, att/rep 0.00308
impurity-limited mobility, 300 K, in cm^2/Vs:
real mixture 3775; Born 3413
all attractive 3570; all repulsive 4612
mobility ratio repulsive/attractive: 1.292
Born/real mixture mobility ratio: 0.904
450 K: mixture 5679, Born 5295 cm^2/Vs; rep/att 1.168
mass +10 %: mixture mobility change -5.6 %; rep/att 1.290
screened donor binding energy: 22.00 meV
neutral per ionized donor (ground level): 0.209
degeneracy: screening length change 0.78 %
|V| exceeds kT inside 4.28 nm, holding 5.6 % of linear screening charge
impurities per Debye sphere: 1.20; rms potential 19.3 meV
nonparabolic mass change at 3kT: 2.9 % (gap 3.4 eV)
polar phonon: energy 92 meV, high-frequency permittivity 5.35, coupling 0.405
phonon absorption at 1.5kT: 3.12e+12 /s, mobility scale 2815 cm^2/Vs
field for drift = 10 % of thermal speed: 0.69 kV/cm
no test failed
```
